# Bounds on the thermodynamic level of a bistable defect: test program

```python
# Result under test: for a defect that changes configuration on electron capture,
#   v_B <= eps_B <= eps <= eps_A <= v_A   for surfaces of any shape.
# E_plus, E_zero : energies before and after capture (eV), x : coordinate (nm)
# A, B  : ground configurations before and after capture
# eps   : thermodynamic level = min E_zero - min E_plus
# v_c   : vertical level, nuclei fixed at the ground geometry c
# eps_c : relaxed level, each charge state relaxed inside region c
# Levels are counted from the valence band edge.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar, brentq
from scipy.special import logsumexp, expit, erfc

half_distance = 0.08      # nm
mass_u = 28.0             # atomic mass units
temperature = 400.0       # K
gap = 9.0                 # eV, rough
field = 0.5               # V/nm, equal to 5 MV/cm
depth = 1.0               # nm, distance of defect from the electron reservoir
cell = 1.5                # nm, supercell edge
eps_static, eps_electronic = 3.9, 2.1   # rough relative permittivities
edge = 0.16               # nm, end of the coordinate range
kT = const.k * temperature / const.e


def E_plus(x):
    s = x / half_distance
    return 0.8 * (s**2 - 1)**2 + 0.15 * s


def E_zero(x):
    s = x / half_distance
    return 4.5 + ((s - 0.1)**2 - 1)**2 - 0.8 * s


def lowest(surface, low, high):
    """Position and value of the lowest point in an interval."""
    grid = np.linspace(low, high, 4001)
    i = int(np.argmin(surface(grid)))
    a, b = grid[max(i - 1, 0)], grid[min(i + 1, 4000)]
    fit = minimize_scalar(surface, bounds=(a, b), method="bounded",
                          options={"xatol": 1e-11})
    return fit.x, fit.fun


def all_levels(before, after):
    x_before, e_before = lowest(before, -edge, edge)
    x_after, e_after = lowest(after, -edge, edge)
    relaxed = [lowest(after, a, b)[1] - lowest(before, a, b)[1]
               for a, b in ((-edge, 0.0), (0.0, edge))]
    return {"xA": x_before, "xB": x_after, "eps": e_after - e_before,
            "vA": after(x_before) - before(x_before),
            "vB": after(x_after) - before(x_after),
            "epsA": relaxed[0], "epsB": relaxed[1]}


def ordered(L):
    return L["vB"] < L["epsB"] < L["eps"] < L["epsA"] < L["vA"]


# Anharmonic example
L = all_levels(E_plus, E_zero)
assert L["xA"] < 0 < L["xB"]
assert ordered(L) and 0 < L["vB"] and L["vA"] < gap

# Relaxation energies from the work done by the forces
def work(surface, start, end):
    h = 1e-5
    force = lambda x: -(surface(x + h) - surface(x - h)) / (2 * h)
    return quad(force, start, end, epsabs=1e-9)[0]

release_capture = work(E_zero, L["xA"], L["xB"])
release_emission = work(E_plus, L["xB"], L["xA"])
assert abs(release_capture - (L["vA"] - L["eps"])) < 1e-5
assert abs(release_emission - (L["eps"] - L["vB"])) < 1e-5

# Equal parabolas give the midpoint; the anharmonic example does not
H = all_levels(lambda x: 500 * (x + 0.05)**2, lambda x: 4 + 500 * (x - 0.05)**2)
assert abs(H["eps"] - (H["vA"] + H["vB"]) / 2) < 1e-4
midpoint = (L["vA"] + L["vB"]) / 2
assert abs(L["eps"] - midpoint) > 0.1

# Same ground configuration in both charges: the cross difference is outside
def E_zero_tilted(x):
    return E_zero(x) + x / half_distance

C = all_levels(E_plus, E_zero_tilted)
cross = lowest(E_zero_tilted, 0, edge)[1] - lowest(E_plus, -edge, 0)[1]
assert C["xA"] < 0 and C["xB"] < 0
assert abs(C["eps"] - C["epsA"]) < 1e-7
assert cross > max(C["epsA"], C["epsB"]) + 0.01

# Random rugged surfaces in two dimensions; the level is found by following
# the charge of the most stable state while the Fermi level is changed
rng = np.random.default_rng(7)
n = 24
gx, gy = np.meshgrid(np.arange(n) / n, np.arange(n) / n, indexing="ij")

def rugged():
    total = np.zeros((n, n))
    for _ in range(8):
        kx, ky = rng.integers(-3, 4, 2)
        total += rng.normal() * np.cos(2 * np.pi * (kx * gx + ky * gy + rng.random()))
    return total.ravel()

samples, changed, positions = 300, 0, []
for _ in range(samples):
    before, after = rugged(), rugged() + rng.normal()
    low, high = -60.0, 60.0
    for _ in range(50):
        fermi = (low + high) / 2
        state = int(np.argmin(np.concatenate([before + fermi, after])))
        if state < n * n:
            low, site_before = fermi, state
        else:
            high, site_after = fermi, state - n * n
    level = (low + high) / 2
    upper = after[site_before] - before[site_before]
    lower = after[site_after] - before[site_after]
    assert lower - 1e-9 <= level <= upper + 1e-9
    halves = (slice(0, n * n // 2), slice(n * n // 2, n * n))
    relaxed = [after[h].min() - before[h].min() for h in halves]
    assert min(relaxed) - 1e-9 <= level <= max(relaxed) + 1e-9
    a, b = site_before // (n * n // 2), site_after // (n * n // 2)
    if a != b:
        changed += 1
        chain = [lower, relaxed[b], level, relaxed[a], upper]
        assert np.all(np.diff(chain) > -1e-9)
    if upper - lower > 1e-6:
        positions.append((level - lower) / (upper - lower))
assert changed > 50 and max(positions) - min(positions) > 0.5

# Classical nuclei: half-occupancy Fermi level against the weighted average
fine = np.linspace(-edge, edge, 20001)

def half_filling(thermal):
    log_plus = logsumexp(-E_plus(fine) / thermal)
    log_zero = logsumexp(-E_zero(fine) / thermal)
    occupation = lambda fermi: expit(fermi / thermal + log_zero - log_plus) - 0.5
    return brentq(occupation, 0, gap, xtol=1e-12)

def region_free_energy(surface, a, b):
    place, bottom = lowest(surface, a, b)
    value = quad(lambda x: np.exp(-(surface(x) - bottom) / kT), a, b,
                 points=[place], limit=300, epsabs=1e-13)[0]
    return bottom - kT * np.log(value)

regions = ((-edge, 0.0), (0.0, edge))
F_plus = np.array([region_free_energy(E_plus, *r) for r in regions])
F_zero = np.array([region_free_energy(E_zero, *r) for r in regions])
thermal_levels = F_zero - F_plus
log_weights = -F_plus / kT - logsumexp(-F_plus / kT)
average_level = -kT * logsumexp(log_weights - thermal_levels / kT)
classical_level = half_filling(kT)
assert abs(classical_level - average_level) < 1e-6
assert thermal_levels[1] < classical_level < thermal_levels[0]
assert abs(half_filling(const.k * 20 / const.e) - L["eps"]) < 1e-3

# Quantum nuclei: diagonalization on a uniform grid with exact sinc kinetic energy
kinetic = const.hbar**2 / (2 * mass_u * const.atomic_mass) / const.e * 1e18
xq = np.linspace(-edge, edge, 401)
dx = xq[1] - xq[0]
diff = np.subtract.outer(np.arange(401), np.arange(401))
safe = np.where(diff == 0, 1, diff)
T_matrix = kinetic / dx**2 * np.where(diff == 0, np.pi**2 / 3,
                                      2.0 * (-1.0)**np.abs(diff) / safe**2)
gap_surface = E_zero(xq) - E_plus(xq)

def quantum(surface):
    energy, vectors = np.linalg.eigh(T_matrix + np.diag(surface(xq)))
    gaps = (vectors**2).T @ gap_surface
    weights = np.exp(-(energy - energy[0]) / kT)
    free = energy[0] - kT * np.log(weights.sum())
    return energy[0], gaps[0], free, weights @ gaps / weights.sum()

e_p, gap_p, f_p, hot_gap_p = quantum(E_plus)
e_z, gap_z, f_z, hot_gap_z = quantum(E_zero)
quantum_level, hot_quantum_level = e_z - e_p, f_z - f_p
assert gap_z < quantum_level < gap_p
assert hot_gap_z < hot_quantum_level < hot_gap_p
assert abs(hot_quantum_level - classical_level) < 5e-3

# Oxide field acting on a full charge +e that moves with the coordinate
field_levels = []
for sign in (1, -1):
    F = all_levels(lambda x: E_plus(x) - sign * field * x, E_zero)
    assert F["xA"] < 0 < F["xB"] and ordered(F)
    field_levels.append(F["eps"])

# Hopping and tunnelling between configurations
def hop(surface, start_region, end_region):
    x0, e0 = lowest(surface, *start_region)
    x1, _ = lowest(surface, *end_region)
    path = np.linspace(x0, x1, 20001)
    barrier = surface(path).max() - e0
    h = 1e-4
    curvature = (surface(x0 + h) - 2 * e0 + surface(x0 - h)) / h**2
    quantum_energy = np.sqrt(2 * kinetic * curvature)
    rate = quantum_energy * const.e / const.h * np.exp(-barrier / kT)
    excess = np.clip(surface(path) - e0 - quantum_energy / 2, 0, None)
    exponent = 2 * np.sqrt(excess / kinetic).sum() * abs(path[1] - path[0])
    return barrier, quantum_energy, 1 / rate, exponent

bar_p, hw_p, time_p, tunnel_p = hop(E_plus, regions[1], regions[0])
bar_z, hw_z, time_z, tunnel_z = hop(E_zero, regions[0], regions[1])
assert tunnel_p > bar_p / kT and tunnel_z > bar_z / kT

# Point charge in a cubic cell with neutralizing background, by Ewald sums
def madelung(split):
    m = np.arange(-6, 7)
    r2 = (m[:, None, None]**2 + m[None, :, None]**2 + m[None, None, :]**2).ravel()
    r2 = r2[r2 > 0].astype(float)
    r, g2 = np.sqrt(r2), 4 * np.pi**2 * r2
    total = (erfc(split * r) / r).sum()
    total += (4 * np.pi / g2 * np.exp(-g2 / (4 * split**2))).sum()
    return -(total - 2 * split / np.sqrt(np.pi) - np.pi / split**2)

alpha = madelung(2.0)
assert abs(alpha - madelung(2.6)) < 1e-8
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
image_static = alpha * coulomb / (2 * eps_static * cell)
image_electronic = alpha * coulomb / (2 * eps_electronic * cell)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Half distance a", half_distance, "nm", 2)
show("Moving mass", mass_u, "u", 0)
show("Temperature", temperature, "K", 0)
show("Gap, rough", gap, "eV", 1)
show("Position of A (+ ground)", L["xA"], "nm")
show("Position of B (0 ground)", L["xB"], "nm")
show("E_plus at A", E_plus(L["xA"]), "eV")
show("E_plus at B", E_plus(L["xB"]), "eV")
show("E_zero at A", E_zero(L["xA"]), "eV")
show("E_zero at B", E_zero(L["xB"]), "eV")
show("Vertical level v_B", L["vB"], "eV")
show("Relaxed level eps_B", L["epsB"], "eV")
show("Thermodynamic level eps", L["eps"], "eV")
show("Relaxed level eps_A", L["epsA"], "eV")
show("Vertical level v_A", L["vA"], "eV")
show("Midpoint of vertical levels", midpoint, "eV")
show("Work released after capture", release_capture, "eV")
show("Work released after emission", release_emission, "eV")
show("Same-ground case: eps_A", C["epsA"], "eV")
show("Same-ground case: eps_B", C["epsB"], "eV")
show("Same-ground case: cross difference", cross, "eV")
print(f"Random surface pairs: {samples}, ground region changed: {changed}")
show("Lowest fractional position in bracket", min(positions), "", 3)
show("Highest fractional position in bracket", max(positions), "", 3)
show("Classical level at T", classical_level, "eV")
show("Classical eps_B at T", thermal_levels[1], "eV")
show("Classical eps_A at T", thermal_levels[0], "eV")
print(f"Weight w_B of + state at T: {np.exp(log_weights[1]):.2e}")
show("Quantum level at 0 K", quantum_level, "eV")
show("Mean gap in 0 state, 0 K", gap_z, "eV")
show("Mean gap in + state, 0 K", gap_p, "eV")
show("Quantum level at T", hot_quantum_level, "eV")
show("Zero-point shift of level", 1e3 * (quantum_level - L["eps"]), "meV", 2)
show("Classical thermal shift", 1e3 * (classical_level - L["eps"]), "meV", 2)
show("Spin degeneracy shift kT ln 2", 1e3 * kT * np.log(2), "meV", 1)
show("Oxide field", field * 10, "MV/cm", 1)
show("Rigid field shift at 1 nm depth", field * depth, "eV", 2)
show("Level, field along +x", field_levels[0], "eV")
show("Level, field along -x", field_levels[1], "eV")
show("Barrier, + state, B to A", bar_p, "eV", 3)
show("Barrier, 0 state, A to B", bar_z, "eV", 3)
print(f"Hopping time, + state, B to A: {time_p:.1e} s")
print(f"Hopping time, 0 state, A to B: {time_z:.1e} s")
show("Thermal exponent, + state", bar_p / kT, "", 1)
show("Tunnelling exponent, + state", tunnel_p, "", 1)
show("Thermal exponent, 0 state", bar_z / kT, "", 1)
show("Tunnelling exponent, 0 state", tunnel_z, "", 1)
show("Supercell edge", cell, "nm", 1)
show("Static relative permittivity, rough", eps_static, "", 1)
show("Electronic relative permittivity, rough", eps_electronic, "", 1)
show("Cubic image constant", alpha)
show("Image energy, full screening", image_static, "eV", 3)
show("Image energy, electronic screening", image_electronic, "eV", 3)
print("checks complete")
```

Running it gives:

```
Half distance a: 0.08 nm
Moving mass: 28 u
Temperature: 400 K
Gap, rough: 9.0 eV
Position of A (+ ground): -0.0818 nm
Position of B (0 ground): 0.0950 nm
E_plus at A: -0.1517 eV
E_plus at B: 0.3136 eV
E_zero at A: 5.3859 eV
E_zero at B: 3.5834 eV
Vertical level v_B: 3.2697 eV
Relaxed level eps_B: 3.4352 eV
Thermodynamic level eps: 3.7351 eV
Relaxed level eps_A: 5.3266 eV
Vertical level v_A: 5.5376 eV
Midpoint of vertical levels: 4.4037 eV
Work released after capture: 1.8026 eV
Work released after emission: 0.4653 eV
Same-ground case: eps_A: 4.4693 eV
Same-ground case: eps_B: 4.5692 eV
Same-ground case: cross difference: 4.8692 eV
Random surface pairs: 300, ground region changed: 146
Lowest fractional position in bracket: 0.139
Highest fractional position in bracket: 1.000
Classical level at T: 3.7421 eV
Classical eps_B at T: 3.4447 eV
Classical eps_A at T: 5.3216 eV
Weight w_B of + state at T: 1.79e-04
Quantum level at 0 K: 3.7395 eV
Mean gap in 0 state, 0 K: 3.2748 eV
Mean gap in + state, 0 K: 5.5356 eV
Quantum level at T: 3.7430 eV
Zero-point shift of level: 4.44 meV
Classical thermal shift: 7.02 meV
Spin degeneracy shift kT ln 2: 23.9 meV
Oxide field: 5.0 MV/cm
Rigid field shift at 1 nm depth: 0.50 eV
Level, field along +x: 3.6943 eV
Level, field along -x: 3.7761 eV
Barrier, + state, B to A: 0.655 eV
Barrier, 0 state, A to B: 0.327 eV
Hopping time, + state, B to A: 2.0e-05 s
Hopping time, 0 state, A to B: 1.5e-09 s
Thermal exponent, + state: 19.0
Tunnelling exponent, + state: 166.6
Thermal exponent, 0 state: 9.5
Tunnelling exponent, 0 state: 75.2
Supercell edge: 1.5 nm
Static relative permittivity, rough: 3.9
Electronic relative permittivity, rough: 2.1
Cubic image constant: 2.8373
Image energy, full screening: 0.349 eV
Image energy, electronic screening: 0.649 eV
checks complete
```
